# Landau Thresholds and the Wigner Law in s-Wave Photodetachment: test program

```python
"""
s-wave photodetachment in a magnetic field (atomic units in the algebra).
Result under test:
  sigma_B(E) = 2 alpha Omega D^2 K_B(E),
  K_B(E) = omega * sum over E_n < E of 1/sqrt(2 (E - E_n)),
  E_n = (n + 1/2) omega,
and the mean of K_B over a window of width omega centred at E is sqrt(2 E),
which is the field-free Wigner law.
Symbols: omega cyclotron energy, Omega photon energy, E = Omega - A,
A binding energy, D = integral of z*phi, phi = N z exp(-kappa r),
kappa = sqrt(2 A), a = s-wave scattering length. Light and field along z.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_laguerre, spherical_jn

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TESLA = const.physical_constants["atomic unit of mag. flux density"][0]
ALPHA = const.fine_structure


def channel(energy, n, omega=1.0):
    """Contribution of Landau level n to K_B."""
    excess = energy - (n + 0.5) * omega
    return omega / np.sqrt(2 * excess) if excess > 0 else 0.0


def ladder(energy, omega=1.0):
    top = max(0, int(np.ceil(energy / omega + 0.5)))
    return sum(channel(energy, n, omega) for n in range(top + 1))


def integrate(function, low, high):
    """Integral for omega = 1, with u^2 = energy above last threshold."""
    first, last = int(np.floor(low)) - 1, int(np.ceil(high)) + 1
    inside = [n + 0.5 for n in range(max(first, 0), last + 1)
              if low < n + 0.5 < high]
    edges = [low] + inside + [high]
    total = 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        if left < 0.5:
            continue  # no open channel
        base = np.floor(left - 0.5) + 0.5
        total += quad(lambda u: 2 * u * function(base + u * u),
                      np.sqrt(left - base), np.sqrt(right - base),
                      epsabs=1e-11, epsrel=1e-11)[0]
    return total


# --- The orbital is bound by a short-range separable p-wave force:
# (H0 + A) phi must equal a short-range function, 2 kappa exp(-kappa r) cos.
r_s, kap_s = sp.symbols("r kappa", positive=True)
u_s = r_s**2 * sp.exp(-kap_s * r_s)
source = (-(sp.diff(u_s, r_s, 2) - 2 * u_s / r_s**2) / 2
          + kap_s**2 * u_s / 2) / r_s
assert sp.simplify(source - 2 * kap_s * sp.exp(-kap_s * r_s)) == 0

# --- Transverse m = 0 motion by finite differences, omega = 1
size = 700
step = 12.0 / size
rho = (np.arange(size) + 0.5) * step
face = np.arange(1, size) * step
diag = np.full(size, 1 / step**2) + rho**2 / 8
off = -face / (2 * step**2 * np.sqrt(rho[:-1] * rho[1:]))
levels, vectors = eigh_tridiagonal(diag, off)
density = vectors[0]**2 / (2 * np.pi * rho[0] * step)
assert np.allclose(levels[:5], np.arange(5) + 0.5, rtol=2e-3)
assert np.allclose(density[:5], 1 / (2 * np.pi), rtol=5e-3)

# --- Thermal propagator at the origin: grid Hamiltonian against ladder
size_z = 801
step_z = 24.0 / (size_z + 1)
e_z, v_z = eigh_tridiagonal(np.full(size_z, 1 / step_z**2),
                            np.full(size_z - 1, -0.5 / step_z**2))
for beta in (0.7, 1.5):
    grid = (np.sum(density * np.exp(-beta * levels))
            * np.sum(v_z[size_z // 2]**2 * np.exp(-beta * e_z)) / step_z)
    formula = integrate(lambda e: np.exp(-beta * e) * ladder(e),
                        0.0, 40.0) / (2 * np.pi**2)
    assert abs(grid / formula - 1) < 3e-3  # second-order grid error

# --- Window average against the Wigner law, also below the first threshold
for centre in (0.2, 0.8, 3.0, 7.37):
    mean = integrate(ladder, centre - 0.5, centre + 0.5)
    assert abs(mean / np.sqrt(2 * centre) - 1) < 1e-7

# --- Density at a narrow barrier of area g1 in one dimension
for k1, g1 in ((1.0, 1.0), (0.5, 1.0), (2.0, 0.6)):
    width = 1e-3

    def slope(z, y):
        return [y[1], (2 * g1 / width - k1**2) * y[0]]

    start = np.exp(1j * k1 * width / 2)
    run = solve_ivp(slope, (width / 2, -width / 2), [start, 1j * k1 * start],
                    t_eval=[0.0, -width / 2], rtol=1e-9, atol=1e-11)
    psi, dpsi = run.y[:, 1]
    incident = 0.5 * (psi + dpsi / (1j * k1))
    found = abs(run.y[0, 0] / incident)**2
    assert abs(found * (1 + (g1 / k1)**2) - 1) < 5e-3  # finite width

# --- Worked example
binding_ev, omega_ev, energy_ev, scatter_ang = 2.0, 1e-4, 3e-4, 2.0
binding, omega = binding_ev / HARTREE, omega_ev / HARTREE
energy = energy_ev / HARTREE
photon = binding + energy
kappa = np.sqrt(2 * binding)
norm = np.sqrt(kappa**5 / np.pi)

# Quadrature nodes for integrals over all space with the model orbital phi
x_r, w_r = np.polynomial.laguerre.laggauss(60)
x_c, w_c = np.polynomial.legendre.leggauss(40)
radius, cosine = np.meshgrid(x_r / kappa, x_c, indexing="ij")
weight = (2 * np.pi * radius**2 * np.exp(kappa * radius)
          * np.outer(w_r, w_c) / kappa)
z = radius * cosine
rho2 = radius**2 - z**2
phi = norm * z * np.exp(-kappa * radius)
assert abs(np.sum(weight * phi**2) - 1) < 1e-8
dipole = np.sum(weight * z * phi)
assert abs(dipole / (32 * np.sqrt(np.pi) * kappa**-2.5) - 1) < 1e-8
diamagnetic = omega**2 / 8 * np.sum(weight * rho2 * phi**2)

prefactor = 2 * ALPHA * photon * dipole**2 * BOHR**2  # angstrom^2 per K
wigner = prefactor * np.sqrt(2 * energy)


def free_parts(e):
    """Field-free s and d cross sections from plane waves, angstrom^2."""
    k = np.sqrt(2 * e)
    r = x_r / kappa
    radial = w_r * r**4 / kappa
    s_amp = 4 * np.pi * norm / 3 * np.sum(radial * spherical_jn(0, k * r))
    d_amp = 8 * np.pi * norm / 3 * np.sum(radial * spherical_jn(2, k * r))
    common = (4 * np.pi**2 * ALPHA * (binding + e) * k / (2 * np.pi)**3
              * 4 * np.pi * BOHR**2)
    return common * s_amp**2, common * d_amp**2 / 5


s_part, d_part = free_parts(energy)
s_twice, d_twice = free_parts(2 * energy)
bound = 18 * energy / binding  # largest first-order finite-size correction
assert 0 < 1 - (s_part + d_part) / wigner < bound
assert abs((d_twice / s_twice) / (d_part / s_part) / 4 - 1) < 0.02

# Cross section in the field with the full Landau functions
full = 0.0
for n in range(3):
    k_n = np.sqrt(2 * (energy - (n + 0.5) * omega))
    landau = (np.sqrt(omega / (2 * np.pi)) * np.exp(-omega * rho2 / 4)
              * eval_laguerre(n, omega * rho2 / 2))
    element = np.sum(weight * landau * np.cos(k_n * z) * z * phi)
    full += (4 * np.pi**2 * ALPHA * photon * element**2
             / (np.pi * k_n) * BOHR**2)
sigma_b = prefactor * ladder(energy, omega)
assert 0 < 1 - full / sigma_b < bound

centre = energy / omega
scale = prefactor * np.sqrt(omega)  # from omega = 1 units to angstrom^2
averages = []
for n in range(4):
    part = integrate(lambda e: channel(e, n), centre - 0.5, centre + 0.5)
    expected = (np.sqrt(2 * max(centre - n, 0))
                - np.sqrt(2 * max(centre - n - 1, 0)))
    assert abs(part - expected) < 1e-7
    averages.append(scale * part)
half_window = scale * integrate(ladder, centre - 0.25, centre + 0.25) / 0.5
assert abs(sum(averages) / wigner - 1) < 1e-7
assert abs(half_window / wigner - 1) > 0.05
cutoff = (scatter_ang / BOHR * omega)**2 / 2 * HARTREE

print(f"binding energy A = {binding_ev:.3f} eV")
print(f"cyclotron energy omega = {omega_ev:.6f} eV")
print(f"magnetic field = {omega * TESLA:.4f} T")
print(f"energy above field-free threshold E = {energy_ev:.6f} eV")
print(f"photon energy = {photon * HARTREE:.6f} eV")
print(f"orbital decay length 1/kappa = {BOHR / kappa:.4f} angstrom")
print(f"magnetic length 1/sqrt(omega) = {BOHR / np.sqrt(omega):.2f} angstrom")
print(f"reduced wavelength 1/k at E = {BOHR/np.sqrt(2*energy):.2f} angstrom")
print(f"dipole integral D = {dipole * BOHR**2.5:.4f} angstrom^(5/2)")
for n in range(3):
    print(f"n={n}: threshold = {(n + 0.5) * omega_ev:.6f} eV, sigma at E = "
          f"{prefactor * channel(energy, n, omega):.5f} angstrom^2")
print(f"ladder cross section at E = {sigma_b:.5f} angstrom^2")
print(f"Wigner cross section at E = {wigner:.5f} angstrom^2")
print(f"Wigner cross section at E = {wigner / BOHR**2:.5f} bohr^2")
print(f"ratio ladder/Wigner at E = {sigma_b / wigner:.5f}")
for n in range(4):
    print(f"n={n}: average over window omega = {averages[n]:.5f} angstrom^2")
print(f"sum of window averages = {sum(averages):.5f} angstrom^2")
print(f"average over window omega/2 = {half_window:.5f} angstrom^2")
print("scan at fixed photon-energy prefactor:")
for multiple in (2.40, 2.49, 2.501, 2.51, 2.60, 3.00, 3.40):
    e = multiple * omega
    print(f"E = {multiple * omega_ev:.7f} eV: ladder = "
          f"{prefactor * ladder(e, omega):.5f}, Wigner = "
          f"{prefactor * np.sqrt(2 * e):.5f} angstrom^2")
print(f"full Landau-function cross section = {full:.5f} angstrom^2")
print(f"its relative deficit from ladder = {1 - full / sigma_b:.3e}")
print(f"field-free deficit from Wigner = {1-(s_part+d_part)/wigner:.3e}")
print(f"field-free d/s cross-section ratio = {d_part / s_part:.3e}")
print(f"diamagnetic shift of orbital = {diamagnetic * HARTREE:.3e} eV")
print(f"scattering length a = {scatter_ang:.2f} angstrom")
print(f"cutoff energy (a omega)^2/2 = {cutoff:.3e} eV")
print(f"cutoff energy / omega = {cutoff / omega_ev:.3e}")
print("tests ok")
```

Printed output:

```
binding energy A = 2.000 eV
cyclotron energy omega = 0.000100 eV
magnetic field = 0.8638 T
energy above field-free threshold E = 0.000300 eV
photon energy = 2.000300 eV
orbital decay length 1/kappa = 1.3802 angstrom
magnetic length 1/sqrt(omega) = 276.04 angstrom
reduced wavelength 1/k at E = 112.69 angstrom
dipole integral D = 126.9378 angstrom^(5/2)
n=0: threshold = 0.000050 eV, sigma at E = 0.10001 angstrom^2
n=1: threshold = 0.000150 eV, sigma at E = 0.12912 angstrom^2
n=2: threshold = 0.000250 eV, sigma at E = 0.22364 angstrom^2
ladder cross section at E = 0.45277 angstrom^2
Wigner cross section at E = 0.54780 angstrom^2
Wigner cross section at E = 1.95622 bohr^2
ratio ladder/Wigner at E = 0.82652
n=0: average over window omega = 0.10052 angstrom^2
n=1: average over window omega = 0.13100 angstrom^2
n=2: average over window omega = 0.31627 angstrom^2
n=3: average over window omega = 0.00000 angstrom^2
sum of window averages = 0.54780 angstrom^2
average over window omega/2 = 0.46124 angstrom^2
scan at fixed photon-energy prefactor:
E = 0.0002400 eV: ladder = 0.28141, Wigner = 0.48996 angstrom^2
E = 0.0002490 eV: ladder = 0.27103, Wigner = 0.49907 angstrom^2
E = 0.0002501 eV: ladder = 5.27052, Wigner = 0.50017 angstrom^2
E = 0.0002510 eV: ladder = 1.85024, Wigner = 0.50107 angstrom^2
E = 0.0002600 eV: ladder = 0.75997, Wigner = 0.50997 angstrom^2
E = 0.0003000 eV: ladder = 0.45277, Wigner = 0.54780 angstrom^2
E = 0.0003400 eV: ladder = 0.37427, Wigner = 0.58317 angstrom^2
full Landau-function cross section = 0.45203 angstrom^2
its relative deficit from ladder = 1.635e-03
field-free deficit from Wigner = 1.499e-03
field-free d/s cross-section ratio = 7.202e-08
diamagnetic shift of orbital = 9.375e-10 eV
scattering length a = 2.00 angstrom
cutoff energy (a omega)^2/2 = 2.625e-09 eV
cutoff energy / omega = 2.625e-05
tests ok
```
